# Adhesion work from the shape of a supported cubic crystal

## Problem

A thin metal film on a flat substrate has broken up during an anneal at 800 K. One of the resulting islands is bounded by cube facets, {100}, with one cube face resting on the substrate. Seen from above it is a square of side $L=100$ nm, and its height is $H=75$ nm. All its free facets have the same surface energy, $\gamma=1.6$ J/m².

Assume that the island has reached the shape of least energy for its volume. Find the work of adhesion $W$ between metal and substrate, its uncertainty, and the conditions under which the inference holds.

The work of adhesion is the work per area needed to part the interface reversibly into two free surfaces:

$$W=\gamma+\gamma_s-\gamma_i .$$

Here $\gamma_s$ is the energy per area of the bare substrate and $\gamma_i$ that of the interface. The substrate is rigid, and strain and the energies of edges are neglected at first. The algebra holds in any consistent units, atomic units included.

## A tempting solution

The island shows one top face and four side faces, which cost $\gamma(L^2+4LH)$. Its contact with the substrate gains $W$ per area. It seems to follow that

$$E_{\rm wrong}=\gamma(L^2+4LH)-WL^2 .$$

At fixed volume $V=L^2H$ we have $H=V/L^2$, so that $E_{\rm wrong}=(\gamma-W)L^2+4\gamma V/L$. Setting the derivative to zero gives

$$2(\gamma-W)L-\frac{4\gamma V}{L^2}=2(\gamma-W)L-4\gamma H=0,
\qquad \frac HL=\frac{\gamma-W}{2\gamma}.$$

Solved for the adhesion, this is $W=\gamma(1-2H/L)$. The data give $W=1.6\times(1-1.5)=-0.8$ J/m². A negative value would mean that the island lowers its energy by leaving the substrate.

## Where it fails

The differentiation is correct; the energy is not. Let $W$ go to zero. The substrate then has no influence, and the crystal should be a free cube with $H/L=1$. The formula above gives $1/2$.

The fault is the reference state of $W$. Adhesion work is counted from two separated free surfaces, and one of these is the bottom face of the crystal. Whoever subtracts $WL^2$ must first have paid $\gamma L^2$ for that face. The tempting energy takes the gain from joining the surfaces but omits the cost of one of them.

## The correct energy

To avoid a choice of reference, count every surface present. Let the base have sides $L_x$ and $L_y$, not yet assumed equal, on a substrate of total area $A_0$:

$$E_{\rm tot}=\gamma\,[L_xL_y+2H(L_x+L_y)]+\gamma_iL_xL_y+\gamma_s(A_0-L_xL_y).$$

Subtract the constant $\gamma_sA_0$. The contact then costs $\gamma_i-\gamma_s$ per area, which the definition of $W$ turns into $\gamma-W$. Adding the top face gives

$$E=(2\gamma-W)L_xL_y+2\gamma HL_x+2\gamma HL_y. \tag{1}$$

## The shape of least energy

Take $0<W<2\gamma$, so that all three terms of (1) are positive. Their product is fixed by the volume $V=L_xL_yH$:

$$(2\gamma-W)L_xL_y\cdot2\gamma HL_x\cdot2\gamma HL_y=4\gamma^2(2\gamma-W)V^2 .$$

The sum of three positive numbers is at least three times the cube root of their product, with equality when the numbers are equal. Hence

$$E\ge3\left[4\gamma^2(2\gamma-W)V^2\right]^{1/3}. \tag{2}$$

Equality of the last two terms of (1) requires $L_x=L_y=L$. Equality of the first two then requires $(2\gamma-W)L^2=2\gamma HL$, or

$$\boxed{\frac HL=1-\frac{W}{2\gamma}},\qquad W=2\gamma\left(1-\frac HL\right). \tag{3}$$

Because (2) holds for every cuboid of this volume, (3) is the global minimum among them and not merely a stationary point.

**Bodies with steps and notches.** Could a less regular body with the same kinds of face do better? Let $A_x,A_y,A_z$ be the areas of its shadows along the three axes, and $S$ its contact area. A line along $x$ that passes through the body enters and leaves it, so the faces normal to $x$ have total area at least $2A_x$. The same holds for $y$ and $z$, with the contact counted as a face. The energy is $\gamma$ times the total area, less $WS$. Since $S\le A_z$ and $W>0$,

$$E\ge2\gamma A_x+2\gamma A_y+(2\gamma-W)A_z\ge3\left[4\gamma^2(2\gamma-W)A_xA_yA_z\right]^{1/3}.$$

It remains to show that $A_xA_yA_z\ge V^2$. Let $f(y,z)$, $g(x,z)$ and $h(x,y)$ equal 1 inside the respective shadows and 0 outside. At each point of the body all three are 1, so $V\le\int h\left(\int fg\,dz\right)dx\,dy$. The Cauchy-Schwarz inequality over $x,y$, with $h^2=h$, gives

$$V^2\le A_z\int\left(\int fg\,dz\right)^2dx\,dy .$$

Applied again over $z$, it gives $(\int fg\,dz)^2\le\int f\,dz\int g\,dz$. The first factor depends on $y$ alone and the second on $x$ alone, so the remaining integral is at most $A_xA_y$. This proves the inequality, and the bound (2) covers these bodies too.

## What the ratio means

Equilibrium requires that an atom gain nothing by moving from one facet to another. Thickening the top by $dH$ costs $4\gamma L\,dH$ and adds the volume $L^2dH$. Widening the square base by $dL$ costs $[2(2\gamma-W)L+4\gamma H]\,dL$ and adds $2LH\,dL$. The energies per added volume are therefore

$$\mu_{\rm top}=\frac{4\gamma}{L},\qquad
\mu_{\rm side}=\frac{2\gamma-W}{H}+\frac{2\gamma}{L}. \tag{4}$$

Setting them equal returns (3). An island that is too flat has $\mu_{\rm side}>\mu_{\rm top}$, so matter tends to move from the sides to the top.

The limits follow from the same energy:

- As $W\to0$, the ratio tends to 1, the free cube. For $W<0$, contact raises the energy and the crystal does better detached.
- As $W\to2\gamma$, the height tends to zero. For a square base, $E=(2\gamma-W)L^2+4\gamma V/L$. If $W\ge2\gamma$, this falls steadily as $L$ grows and has no minimum at finite width: the crystal spreads. The continuum description ends when the layer is a few atoms thick.

A ratio between 0 and 1 thus corresponds to an adhesion work between $2\gamma$ and 0.

## The island

Equation (3) gives

$$W=2\times1.6\times(1-0.75)=0.80\ {\rm J/m^2}=0.050\ {\rm eV/Å^2}.$$

With this value both expressions in (4) equal 64 MJ/m³. If the height were 10% lower at the same width and the same $W$, the side value would be 67.6 MJ/m³ and the top value would stay at 64.

For the uncertainty, the derivatives of (3) are $\partial W/\partial\gamma=W/\gamma$, $\partial W/\partial H=-2\gamma/L$ and $\partial W/\partial L=2\gamma H/L^2$. For small independent errors the squares add:

$$(\delta W)^2=\left(\frac{W\,\delta\gamma}{\gamma}\right)^2+\left(\frac{2\gamma H}{L}\right)^2\left[\left(\frac{\delta H}{H}\right)^2+\left(\frac{\delta L}{L}\right)^2\right].$$

Take $\delta H=\delta L=2$ nm and $\delta\gamma=0.1$ J/m². The surface energy contributes 0.05 J/m² and the shape 0.08 J/m², together 0.09 J/m². The result is $W=0.80\pm0.09$ J/m², an error of about 12% of $W$. For weaker adhesion the ratio approaches 1, and the shape error stays finite while $W$ shrinks. The method is then poor in relative terms.

## When other facets appear

A small cut across a free corner, reaching a distance $s$ along each edge, removes three triangles of total area $3s^2/2$. It exposes a {111} triangle of area $\sqrt3\,s^2/2$. The lost volume is of order $s^3$ and does not matter for small $s$. The corner therefore survives this cut if $\gamma_{111}\ge\sqrt3\,\gamma_{100}$. A cut along a free edge replaces a width $2s$ of cube face by a width $\sqrt2\,s$ of {110} face, so the edge survives this cut if $\gamma_{110}\ge\sqrt2\,\gamma_{100}$. At the base a cut saves less, since the contact costs $\gamma-W$ instead of $\gamma$. These two conditions exclude only {111} and {110} cuts. The same count for a facet with unit normal $\mathbf n$ requires $\gamma(\mathbf n)\ge\gamma_{100}(|n_x|+|n_y|+|n_z|)$. A {210} facet with an energy below $3/\sqrt5=1.34$ times $\gamma_{100}$ cuts the edges even when both conditions above hold.

If these conditions fail, (3) can still hold with a suitable width. Let facet $j$ have area $A_j$, energy $\gamma_j$ and distance $h_j$ from a chosen centre, with $\gamma-W$ as the energy of the contact. Moving facet $i$ outward changes the volume at the rate $\partial V/\partial h_i=A_i$. Second derivatives of $V$ commute, so $\partial A_j/\partial h_i=\partial A_i/\partial h_j$. Suppose now that $\gamma_j=c\,h_j$ for all facets, with one constant $c$. Then

$$\frac{\partial E}{\partial h_i}=\sum_j\gamma_j\frac{\partial A_j}{\partial h_i}
=c\sum_jh_j\frac{\partial A_i}{\partial h_j}=2c\,A_i=2c\,\frac{\partial V}{\partial h_i}.$$

The third step holds because an area scales as the square of all the distances. Every small change at fixed volume thus leaves $E$ unchanged to first order, and the shape is stationary. The top and side {100} facets lie at $\gamma/c$ and the contact at $(\gamma-W)/c$. The height is $(2\gamma-W)/c$ and the distance between opposite side facets is $2\gamma/c$. Their ratio is again (3), provided that the top and side facets are still present.

The width must be this distance between opposite side facets, which is the greatest width along a cube axis. Neither a diagonal nor the width of the base may replace it. Direct minimisation for $\gamma_{111}=0.9\,\gamma_{100}$, without {110} facets, shows the difference. At $W=0.5\,\gamma_{100}$ both widths give 0.75. At $W=0.2\,\gamma_{100}$ the greatest width gives 0.90, as (3) requires, but the crystal narrows towards its base and the base width, measured along the same cube axis, gives 1.19. Put into (3), that number would yield a negative adhesion work. For strong adhesion the greatest width fails in turn. Above $W=\sqrt3\,\gamma_{111}=1.56\,\gamma_{100}$ the contact plane lies above the side facets, and at $W=1.7\,\gamma_{100}$ the ratio is 0.175 where (3) would give 0.15.

An isotropic drop obeys the same law. Young's equation, $\gamma\cos\theta=\gamma_s-\gamma_i=W-\gamma$, fixes its contact angle $\theta$. A cap of radius $R$ has height $R(1-\cos\theta)=R(2-W/\gamma)$. For $W\le\gamma$ its greatest width is $2R$, and the ratio is $1-W/(2\gamma)$. At $W=\gamma/2$ the angle is 120° and the ratio 0.75.

## Sizes of the neglected effects

**Line energy.** Let the contact line cost $\tau$ per length. The extra energy $4\tau L$ adds $4\tau/(2LH)$ to $\mu_{\rm side}$, and the balance with $\mu_{\rm top}$ raises the inferred $W$ by $2\tau/L$. For a rough $\tau=10^{-10}$ J/m this is 0.002 J/m², far below the measuring error.

**Strain.** A residual strain of 0.1% and a rough biaxial modulus of 115 GPa store at most about $u=1.15\times10^5$ J/m³. A taller island relaxes more of it. Suppose that the stored energy $uV$ falls as $1/r$ with $r=H/L$, at slope $-uV/r$. At fixed volume $L^2\propto r^{-2/3}$, so a correction $\Delta W$ changes the energy at slope $+\tfrac23\Delta W\,L^2/r$. The slopes cancel for $\Delta W=\tfrac32uH=0.013$ J/m². This is an upper estimate if the fall is no steeper than assumed. It grows as the square of the strain, which is assumed here and not measured: at 0.5% the same estimate is 0.32 J/m² and no longer shows the effect to be small.

**Temperature.** The surface energy must be that at the anneal. With a rough decrease of $2\times10^{-4}$ J/m² per kelvin, a value taken at 300 K would be 0.1 J/m² too high, and $W$ would come out 0.05 J/m² too high at the same measured shape.

**Reaching equilibrium.** This is the gravest concern. A new layer on a perfect top facet starts as a small square of side $\ell$ and height $a$. Its rim costs $4a\gamma\ell$, and the sides supply its volume at $\mu=4\gamma/L$:

$$\Delta E(\ell)=4a\gamma\ell-\frac{4\gamma}{L}a\ell^2 .$$

The maximum lies at $\ell=L/2$ and equals $2a\gamma L-a\gamma L=a\gamma L$. For a rough $a=0.18$ nm this is 180 eV, against a thermal energy of 0.069 eV. Halving the step energy divides the barrier by four, to 45 eV, which is still hopeless. A step energy below $a\gamma$ would let vicinal facets cut the edges of the cube, so the figures for half the step energy give only the scale for a crystal that is no longer a sharp cuboid. With the full step energy $a\gamma$ the barrier falls to 30 thermal energies at a width of roughly 1 nm, where a continuum estimate is itself doubtful. With half that step energy it does so at about 4.6 nm. A perfect island of this size therefore cannot adjust its shape by starting new layers. Removing a layer is also out of reach: near equilibrium, the same kind of estimate gives a barrier of $a\gamma H$, or 135 eV, for stripping one from a side facet. The island needs lasting sources of steps, such as screw dislocations that end at the surface, on the facets that shrink as well as on those that grow.

## Comparison with copper

The parameters lie in the rough regime of copper islands on an oxide. The cube itself is the assumption that clean copper breaks: its $\gamma_{111}/\gamma_{100}$ is roughly 0.9, well below the required 1.73. For an island resting on {100} this leaves the inferred 0.80 J/m² unchanged, as shown above, if the greatest width along a cube axis is used. Copper can also rest on a {111} face, and then (3) does not apply. The relation $\gamma_j=ch_j$ instead gives $1-W/(2\gamma_{111})$ for the height divided by the {111}-to-{111} thickness of the free crystal with the same $c$. Adsorbed gas can change $\gamma$, and at fixed shape $W$ changes in proportion. Before any such number is trusted, longer anneals should leave the ratio unchanged, and islands that start too tall and too flat should reach the same value.

## Computed values

```
Cuboid minimised at fixed volume (gamma = 1)
W/gamma  H/L minimised  H/L formula  E/E_free cube
  0.2      0.90000        0.90000      0.96549
  0.5      0.75000        0.75000      0.90856
  1.0      0.50000        0.50000      0.79370
  1.6      0.20000        0.20000      0.58480
Voxel box 4x4x3, W/gamma=0.5: E/bound = 1.000000
Least E/bound of 3000 altered bodies = 1.000000
Cube needs gamma111/gamma100 >= 1.732
Cube needs gamma110/gamma100 >= 1.414
Truncated crystal, gamma111/gamma100 = 0.9 (rough Cu)
W/gamma100  H/greatest width  H/base width
   0.2         0.9000            1.1860
   0.5         0.7500            0.7500
Isotropic cap, W/gamma=0.5: angle = 120.00 deg
Isotropic cap: H/greatest width = 0.75000
Island: L = 100 nm, H = 75 nm, H/L = 0.750
gamma = 1.60 J/m2, anneal at 800 K
Inferred W = 0.800 J/m2 = 0.0499 eV/angstrom^2
Errors: H, L +-2 nm; gamma +-0.1 J/m2
dW from gamma = 0.050 J/m2
dW from H and L = 0.080 J/m2
dW total = 0.094 J/m2 (sampled 0.094)
Chemical potential, top = 64.00 MJ/m3
Chemical potential, side = 64.00 MJ/m3
Side value if H is 10% too low = 67.56 MJ/m3
Line energy (rough) = 1.0e-10 J/m
W shift, all edges = 0.0010 J/m2
W shift, contact line only = 0.0020 J/m2
Biaxial modulus (rough) = 115 GPa
Residual strain = 0.1 %
W shift from strain, at most about 0.0129 J/m2
Fall of gamma with T (rough) = 2.0e-04 J/m2/K
W shift if gamma is taken at 300 K = 0.050 J/m2
Layer height (rough) = 0.18 nm
Island side at the barrier = 50.0 nm
New-layer barrier = 180 eV
Barrier at half step energy = 45 eV
Thermal energy kT = 0.0689 eV
Width at which the barrier is 30 kT = 1.15 nm
```
